# Capillary pull of a small meniscus at a rounded contact

A liquid meniscus around the contact of a sphere of radius $R$ with a flat pulls the two together. In the limit of a meniscus small compared with the sphere, the force is

$$F_0=2\pi R\gamma\,(\cos\theta_1+\cos\theta_2),$$

where $\gamma$ is the surface tension of the liquid and $\theta_1$, $\theta_2$ are its contact angles on the sphere and on the flat. Neither the width of the meniscus nor the humidity appears. The derivation below gives this limit and also the first term by which humidity enters.

## Premises and conventions

1. The sphere and the flat are rigid and smooth, and they touch at one point.
2. The meniscus is a continuous, incompressible liquid with constant $\gamma$. It is axisymmetric, fills the gap around the contact point, and is in equilibrium with its vapor. Gravity is left out.
3. The contact angles are measured through the liquid, with $0<\theta_1<\pi$ and $0<\theta_2<\pi$.
4. $F$ is the force of the meniscus on the sphere, counted positive toward the flat. The contact force between the solids and the direct surface forces between them are separate and are not included.

The height $z$ is measured from the flat and the radius $r$ from the axis. The liquid meets the sphere at the filling angle $\psi$, which is the angle at the sphere's center between the downward axis and the contact line, with $0<\psi<\pi/2$ and $\theta_1+\psi<\pi$. The contact line on the sphere then has the radius and height

$$x=R\sin\psi,\qquad h=R(1-\cos\psi).$$

Dividing the second by the first, and the square of the first by the second, gives two relations used later:

$$\frac hx=\tan\frac\psi2,\qquad \frac{x^2}{h}=R(1+\cos\psi).$$

## Step 1: humidity sets the suction

Let $p_g$ be the total gas pressure and $p_l$ the pressure in the liquid. The suction is $\Delta p=p_g-p_l$. The relative humidity $H$, with $0<H<1$, is the vapor's partial pressure divided by its value in equilibrium with a flat liquid surface at the same $T$ and $p_g$.

Relative to that flat-surface equilibrium, the chemical potential per molecule changes as follows:

- In the vapor, taken as an ideal gas, it changes by $k_BT\ln H$.
- In the incompressible liquid with volume $v$ per molecule, it changes by $-v\,\Delta p$.

Equilibrium requires equal changes, so

$$\Delta p=\frac{k_BT}{v}\ln\frac1H .$$

This is the Kelvin relation. It makes $\Delta p$ positive and the same everywhere in the meniscus. It is convenient to define

$$K=\frac{\Delta p}{\gamma},\qquad \kappa=KR=\frac{Rk_BT}{\gamma v}\ln\frac1H .$$

The number $\kappa$ compares the sphere radius with the length $\gamma/\Delta p$.

## Step 2: the shape of the liquid surface

Let the surface be described by a single-valued profile $r(z)$, and let $\beta$ be the angle of its tangent from the vertical:

$$\frac{dr}{dz}=\tan\beta,\qquad -\frac\pi2<\beta<\frac\pi2 .$$

The curvature of the profile in the plane through the axis is $d(\sin\beta)/dz$, and the curvature around the axis is $\cos\beta/r$. The first lowers the liquid pressure when positive, while the second raises it. The Young–Laplace law therefore reads

$$\frac{d(\sin\beta)}{dz}=K+\frac{\cos\beta}{r}. \tag{1}$$

The sign can be checked on a liquid cylinder. It has $\beta=0$ at every height, so the left side vanishes and $\Delta p=-\gamma/r$, which means an excess pressure $\gamma/r$ inside the liquid.

The contact angles fix $\beta$ at both ends. On the flat, the tangent leaving the contact line has the inward component $\cos\theta_2$ and the upward component $\sin\theta_2$. On the sphere, the solid surface is itself tilted by $\psi$, so the tangent leaving the contact line has the inward component $\cos(\theta_1+\psi)$ and the downward component $\sin(\theta_1+\psi)$. Following the profile upward in both cases,

$$\sin\beta\big|_{z=0}=-\cos\theta_2,\qquad \sin\beta\big|_{z=h}=\cos(\theta_1+\psi).$$

Now integrate equation (1) from $z=0$ to $z=h$:

$$Kh=\cos(\theta_1+\psi)+\cos\theta_2-G,\qquad G=\int_0^h\frac{\cos\beta}{r}\,dz. \tag{2}$$

Since $K$, $h$ and $G$ are positive, a meniscus under these premises requires $\cos(\theta_1+\psi)+\cos\theta_2>0$.

## Step 3: the force on the sphere

Enclose the sphere by a surface that runs through the liquid just outside the wetted cap and cuts the liquid surface next to the contact line. Two contributions cross this enclosure:

- **Suction.** A uniform pressure $p_g$ around the whole sphere gives no net force. Over the wetted cap the pressure is lower by $\Delta p$. The cap's projected area is $\pi x^2$, so the sphere is pulled down with $\pi x^2\Delta p$.
- **Surface tension.** The cut liquid surface pulls with $\gamma$ per unit length along its tangent. The downward component is $\gamma\sin(\theta_1+\psi)$, acting on the length $2\pi x$.

The sum is

$$F=\pi x^2\Delta p+2\pi x\gamma\sin(\theta_1+\psi). \tag{3}$$

It is useful to write $F=2\pi\gamma f$, with the length

$$f=x\sin(\theta_1+\psi)+\tfrac12Kx^2 .$$

The same combination is constant along the whole profile. To see this, differentiate $r\cos\beta+\tfrac12Kr^2$ with respect to $z$. Equation (1) gives $\cos\beta\,(d\beta/dz)=K+\cos\beta/r$, hence

$$\frac{d}{dz}\!\left(r\cos\beta+\tfrac12Kr^2\right)
=\sin\beta-r\tan\beta\left(K+\frac{\cos\beta}{r}\right)+Kr\tan\beta=0 .$$

At the sphere $\cos\beta=\sin(\theta_1+\psi)$ and $r=x$, so the constant is $f$:

$$r\cos\beta+\tfrac12Kr^2=f. \tag{4}$$

Each horizontal cut through the liquid surface thus carries the same combination of tension and suction.

## Step 4: eliminate the suction

The suction term in equation (3) can be rewritten through the geometry:

$$\pi x^2\Delta p=\pi\gamma\,\frac{x^2}{h}\,Kh=\pi R\gamma(1+\cos\psi)\,Kh .$$

Insert $Kh$ from equation (2) and $x=R\sin\psi$ in the tension term:

$$\frac{F}{\pi R\gamma}=(1+\cos\psi)\left[\cos(\theta_1+\psi)+\cos\theta_2-G\right]+2\sin\psi\sin(\theta_1+\psi).$$

The addition theorem gives

$$\cos\psi\cos(\theta_1+\psi)+\sin\psi\sin(\theta_1+\psi)=\cos\theta_1 .$$

Using it once on the right side leaves

$$\frac{F}{\pi R\gamma}=\cos\theta_1+\cos(\theta_1+\psi)+\sin\psi\sin(\theta_1+\psi)+(1+\cos\psi)(\cos\theta_2-G). \tag{5}$$

No small-meniscus approximation has been made up to this point.

## Step 5: the limit of a small meniscus

It remains to show that $G$ vanishes with $\psi$. Write $s=\sin(\theta_1+\psi)$, so that $0<s\le1$. Suppose that somewhere on the profile $r<sx$. Then

$$r\cos\beta+\tfrac12Kr^2<sx+\tfrac12Ks^2x^2\le sx+\tfrac12Kx^2=f,$$

which contradicts equation (4). Hence $r\ge sx$ along the whole profile. With $\cos\beta\le1$,

$$0<G\le\frac{h}{sx}=\frac{\tan(\psi/2)}{\sin(\theta_1+\psi)} .$$

For fixed $\theta_1>0$, this upper bound goes to zero as $\psi\to0$. Equation (5) then becomes

$$\boxed{F\to F_0=2\pi R\gamma(\cos\theta_1+\cos\theta_2)}$$

The condition on $\psi$ can be stated through the humidity. Equation (2) gives $Kh<2$, and therefore $1-\cos\psi<2/\kappa$. The filling angle goes to zero when $R$ becomes large compared with $\gamma/\Delta p$.

The cancellation behind the result is now visible. Let $C=\cos\theta_1+\cos\theta_2>0$. To leading order the suction is $\Delta p\simeq\gamma C/h$, while the area on which it acts is $\pi x^2\simeq2\pi Rh$. A wider meniscus has more area and proportionally less suction, so $h$ drops out of the product.

## Step 6: how humidity first enters

Equation (4) is quadratic in $r$. Its positive root satisfies

$$Kr+\cos\beta=\sqrt{\cos^2\beta+2Kf}.$$

From equation (1), $dz=\cos\beta\,d\beta/(K+\cos\beta/r)$. The integral $G$ therefore becomes

$$G=\int_{\theta_2-\pi/2}^{\pi/2-\theta_1-\psi}\frac{\cos^2\beta}{\sqrt{\cos^2\beta+2Kf}}\,d\beta,\qquad
2Kf=\kappa^2\sin^2\psi+2\kappa\sin\psi\sin(\theta_1+\psi). \tag{6}$$

For small $\psi$, equation (2) gives $Kh=C+O(\psi)$. Since $h=x\tan(\psi/2)$, this means

$$Kx=\frac{2C}{\psi}\,[1+O(\psi)] .$$

The square root in equation (6) equals the same expression to leading order. Replacing the upper limit by $\pi/2-\theta_1$ changes $G$ by a term of order $\psi^2$. Thus

$$G=\frac{\psi J}{2C}+O(\psi^2),$$

$$J=\int_{\theta_2-\pi/2}^{\pi/2-\theta_1}\cos^2\beta\,d\beta
=\tfrac12\left(\pi-\theta_1-\theta_2+\sin\theta_1\cos\theta_1+\sin\theta_2\cos\theta_2\right).$$

In equation (5), the terms linear in $\psi$ from $\cos(\theta_1+\psi)$ and from $\sin\psi\sin(\theta_1+\psi)$ are $-\psi\sin\theta_1$ and $+\psi\sin\theta_1$. They cancel, and $G$ supplies the remaining linear term:

$$F=2\pi R\gamma\left[C-\frac{\psi J}{2C}+O(\psi^2)\right].$$

Finally, $Kh=\kappa(1-\cos\psi)=C+O(\psi)$ gives $\psi=\sqrt{2C/\kappa}\,[1+O(\psi)]$. Substitution yields

$$F=2\pi R\gamma\left[C-\frac{J}{\sqrt{2C\kappa}}+O\!\left(\frac1\kappa\right)\right]. \tag{7}$$

Higher humidity lowers $\kappa$, so the first correction lowers the force.

## Numerical illustration: a polysilicon asperity on silicon nitride

Consider a rounded polysilicon asperity with $R$ = 100 nm touching a silicon nitride film at 300 K. The liquid is a water-like model liquid with an assumed surface tension of 0.07 N/m and an assumed molecular volume of 0.03 nm³. The contact angles are also assumed: 30° on the asperity and 40° on the nitride. The forces below are results of this model.

The contact angles enter the small-meniscus formula through the sum of their cosines, $C$ = 1.63. With the values of $R$ and $\gamma$ above, the formula gives

$F_0$ = 71.8 nN.

To see what a finite meniscus changes, take three relative humidities. For each one, $\kappa$ follows from Step 1. Inserting equation (6) into equation (2) leaves one equation for $\psi$:

$$\kappa(1-\cos\psi)=\cos(\theta_1+\psi)+\cos\theta_2-G(\psi,\kappa).$$

Its numerical root gives $x$, $h$ and, through equation (3), the full force $F$. The last column is the estimate from equation (7) without its remainder.

| $H$ | $\Delta p$ (MPa) | $x$ (nm) | $h$ (nm) | $F$ (nN) | Estimate (nN) |
|---|---|---|---|---|---|
| 0.5 | 95.7 | 14.7 | 1.08 | 68.9 | 68.8 |
| 0.65 | 59.5 | 18.3 | 1.70 | 68.1 | 68.0 |
| 0.8 | 30.8 | 24.7 | 3.11 | 66.8 | 66.6 |

From the first row to the last, the suction falls by a factor of 3.11, while the force falls by 3.05 percent. The widening of the meniscus makes up for most of the lost suction. In all three rows the estimate agrees with the full solution to better than one percent.

At the lowest humidity listed, $F_0$ exceeds the full force by 4.21 percent. The meniscus height there is 3.49 times the molecular length $v^{1/3}$, so the value rests on the premise that a liquid layer of this height still has the assumed continuum properties. With that premise, the pull of this single model asperity is 68.9 nN at $H$ = 0.5.